# Steady Heights of Polishing-Pad Summits under Wear and Continuous Conditioning: a program that tests the result

```python
# Result under test: heights of pad summits under wear and continuous conditioning.
# S(z,t) = fraction of summit sites higher than z, in the frame of the sinking tips:
#   dS/dt + (C - w(z-d)) dS/dz = -lam(z) S,  load per area P = N * int F'(z-d) S dz.
# If the tips sink at a prescribed rate C, a steady state exists only for
# P < N F(delta_lim), where w(delta_lim) = C. This limit does not carry over to tips
# that follow the surface, whose sinking rate adjusts to the wear.
# C cut rate, d wafer plane, w wear rate, F summit force, lam rate of cuts below z,
# N summit density. Individual summits are simulated and compared with the formulas.
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid

um = 1e-6
rng = np.random.default_rng(12)

# Rough typical values for a hard polyurethane polishing pad (SI units)
P = 20e3                 # applied pressure
V = 1.0                  # sliding speed
duty = 0.25              # fraction of time a summit is under the wafer
k_wear = 2e-15           # wear depth per sliding length and pressure
E_star = 100e6           # contact modulus
radius = 10 * um         # radius of a flat summit top
N = 20e6                 # summits per square metre
C = 0.5 * um / constants.minute
cut_interval = 8 * constants.minute

area = np.pi * radius**2
K = 2 * E_star * radius                  # flat-top stiffness
A = duty * k_wear * V * K / area         # wear rate per overlap
lam0 = 1 / cut_interval
s = C / lam0
p_lim = C / (duty * k_wear * V)
delta_lim = C / A
q = delta_lim / s
P_lim = N * area * p_lim
P_cross = P_lim / (1 + q)


def plane_formula(pressure):
    if pressure <= P_cross:
        return s * np.log(P_cross / pressure)
    return -delta_lim * ((1 + q) * pressure / P_lim - 1) / q


def steady(gap, lam, wear, slope, limit):
    """Integrate the steady hazard; return overlaps, survival, mean force."""
    t = np.linspace(0, 18, 20001)
    delta = -limit * np.expm1(-t)
    jac = limit * np.exp(-t)
    hazard = cumulative_trapezoid(
        lam(gap + delta) / (C - wear(delta)) * jac, t, initial=0)
    below = np.linspace(0, max(gap, 0), 4001)
    surv = np.exp(-hazard - trapezoid(lam(below), below) / C)
    return delta, surv, trapezoid(slope(delta) * surv * jac, t)


def equal_tips(z):
    return lam0 * (z > 0)


# Closed load formulas for flat tops against direct integration of the hazard
for load in (P, 0.9 * P_lim):
    force = steady(plane_formula(load), equal_tips, lambda x: A * x,
                   lambda x: K + 0 * x, delta_lim)[2]
    assert abs(N * force / load - 1) < 3e-3   # grid error at the step in lam

# Summit-by-summit simulation at constant load
n, dt, steps = 10000, 3.0, 3000
p_cut = -np.expm1(-lam0 * dt)
snap_step = 100


def simulate(pressure, z):
    overlap_sum = n * pressure / (N * K)
    d = z.min() - um
    rows, snapshot = [], None
    for i in range(steps):
        for _ in range(100):
            touch = z > d
            new = (z[touch].sum() - overlap_sum) / touch.sum()
            done = abs(new - d) < 1e-13
            d = new
            if done:
                break
        assert done
        if i == snap_step:
            snapshot = z.copy()
        delta = np.maximum(z - d, 0)
        rows.append((d, np.mean(delta > 0), z.mean(),
                     np.sum(delta > 0.8 * delta_lim) / np.sum(delta > 0)))
        z = z + (C - A * delta) * dt
        hit = rng.random(n) < p_cut
        z[hit] = np.minimum(z[hit], 0)
    return np.array(rows), snapshot, z


half = steps // 2
d_ss = plane_formula(P)
frac_ss = np.exp(-d_ss / s)
hist, snap, _ = simulate(P, rng.exponential(s, n))
hist_flat, _, _ = simulate(P, np.zeros(n))
for h in (hist, hist_flat):              # tolerances: sampling noise of n summits
    assert abs(h[half:, 0].mean() - d_ss) < 0.12 * um
    assert abs(h[half:, 1].mean() - frac_ss) < 0.015
    assert abs(h[half:, 3].mean() - 0.2**q) < 0.03

# Transient survival by following characteristics backwards in time
transient_error = 0.0
for offset in (-2.0, 0.5, 1.5, 3.0):
    z_end = hist[snap_step, 0] + offset * um
    z_back, exponent = z_end, 0.0
    for j in range(snap_step - 1, -1, -1):
        exponent += lam0 * dt * (z_back > 0)
        z_back -= (C - A * max(z_back - hist[j, 0], 0)) * dt
    predicted = np.exp(-exponent - max(z_back, 0) / s)
    transient_error = max(transient_error, abs(predicted - np.mean(snap > z_end)))
assert transient_error < 0.025           # sampling noise and time step

# At prescribed C: steady state just below the limit, sinking summits just above it
near, _, _ = simulate(0.9 * P_lim, rng.exponential(s, n))
d_near = plane_formula(0.9 * P_lim)
assert abs(near[half:, 0].mean() - d_near) < 0.08 * um
over, _, z_over = simulate(1.1 * P_lim, rng.exponential(s, n))
sink = (over[-1, 2] - over[-501, 2]) / (500 * dt)
assert abs(sink / (-0.1 * C) - 1) < 0.02
assert z_over.max() < 0 and z_over.std() < 0.05 * um

# Domed summits and tips of unequal depth: general steady law at a fixed plane
R = 50 * um
ramp = 2 * um
A_dome = duty * k_wear * V * 4 * E_star / (3 * np.pi * np.sqrt(R))
dome_lim = (C / A_dome)**2
F_dome_lim = 4 / 3 * E_star * np.sqrt(R) * dome_lim**1.5


def wear_dome(x):
    return A_dome * np.sqrt(x)


def slope_dome(x):
    return 2 * E_star * np.sqrt(R * x)


def unequal_tips(z):
    return lam0 * np.clip(z / ramp, 0, 1)


gap = 3 * um
x, surv, force = steady(gap, unequal_tips, wear_dome, slope_dome, dome_lim)
levels = gap + np.array([0.0, 1.0, 3.0, 5.0]) * um
z = np.zeros(n)
tails, forces = [], []
for i in range(steps):
    z += (C - wear_dome(np.maximum(z - gap, 0))) * dt
    hit = rng.random(n) < p_cut
    z[hit] = np.minimum(z[hit], ramp * rng.random(hit.sum()))
    if i >= half and i % 25 == 0:
        tails.append([np.mean(z > level) for level in levels])
        forces.append(np.mean(4 / 3 * E_star * np.sqrt(R)
                              * np.maximum(z - gap, 0)**1.5))
assert np.max(np.abs(np.mean(tails, axis=0)
                     - np.interp(levels - gap, x, surv))) < 0.02
assert abs(np.mean(forces) / force - 1) < 0.06   # sampling noise of the tail

# Load falls strictly with the plane height and starts from the equal-share limit
planes = np.linspace(-0.999 * dome_lim, 20 * um, 50)
loads = np.array([steady(g, unequal_tips, wear_dome, slope_dome, dome_lim)[2]
                  for g in planes])
assert np.all(np.diff(loads) < 0)
assert abs(loads[0] / F_dome_lim - 1) < 0.01

# Closed survival law of domes with equal tips
x, surv, _ = steady(gap, equal_tips, wear_dome, slope_dome, dome_lim)
y = np.sqrt(x / dome_lim)
closed = np.exp(-gap / s) * ((1 - y) * np.exp(y))**(2 * dome_lim / s)
assert np.max(np.abs(surv - closed)) < 1e-3

# Sizes of neglected effects, with further rough inputs
yield_stress, viscosity, land = 25e6, 1e-3, 2e-3
friction, k_oxide, flank = 0.4, 1.4, np.deg2rad(60)
p_mean = p_lim / (1 + q)
p_fresh = K * s / area
F_mean = p_mean * area
spacing = 1 / np.sqrt(N * frac_ss)
neighbour = F_mean / (np.pi * E_star * spacing) / (delta_lim / (1 + q))
xx = np.linspace(0, 1, 2001)
wedge = 0.0
for taper in np.linspace(0.5, 2.5, 41):  # film pressure of a tapered land
    film = 1 + taper * (1 - xx)
    h_peak = trapezoid(film**-2, xx) / trapezoid(film**-3, xx)
    wedge = max(wedge, -trapezoid(xx * 6 * (film - h_peak) / film**3, xx))
p_fluid = wedge * viscosity * V * land / d_ss**2
flash = friction * F_mean * V / (4 * radius * k_oxide)
d_soft = s * np.log(P_lim / (P * (1 + q / 0.7)))
worn = s / (1 + q)
widening = (1 + worn / np.tan(flank) / radius)**2 - 1
C_crit = duty * k_wear * V * P / (N * area)
C_crit_dome = C * (P / (N * F_dome_lim))**(1 / 3)
per_min = constants.minute / um


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Applied pressure P", P / 1e3, "kPa")
show("Sliding speed V", V, "m/s")
show("Duty fraction f", duty)
show("Wear coefficient k", k_wear, "1/Pa")
show("Contact modulus E*", E_star / 1e6, "MPa")
show("Flat-top radius a", radius / um, "um")
show("Summit density N", N / 1e6, "per mm2")
show("Cut rate C", C * per_min, "um/min")
show("Mean time between cuts", cut_interval / 60, "min")
show("Unworn height scale s", s / um, "um")
show("Wear relaxation time 1/A", 1 / A, "s")
show("Limiting overlap delta*", delta_lim / um, "um")
show("Exponent q", q)
show("Contact pressure cap p*", p_lim / 1e6, "MPa")
show("Same cap p*", p_lim * 1e-30 / constants.e, "eV/angstrom^3")
show("Largest steady load P* at prescribed C", P_lim / 1e3, "kPa", 4)
show("Load at which d = 0", P_cross / 1e3, "kPa")
show("Critical cut rate C_c", C_crit * per_min, "um/min")
show("Steady wafer plane d, formula", d_ss / um, "um")
show("d simulated, exponential start", hist[half:, 0].mean() / um, "um")
show("d simulated, equal-height start", hist_flat[half:, 0].mean() / um, "um")
show("Fraction of summits touching, formula", frac_ss)
show("Fraction touching, simulated", hist[half:, 1].mean())
show("Fraction touching at engagement", hist[0, 1])
show("Fraction touching after 300 s", hist[snap_step, 1])
show("Steady real contact area", 100 * N * area * frac_ss, "%")
show("Mean contact pressure, unworn pad", p_fresh / 1e6, "MPa")
show("Mean contact pressure, steady", p_mean / 1e6, "MPa")
show("Share of contacts above 0.8 delta*, formula", 0.2**q)
show("Same share, simulated", hist[half:, 3].mean())
show("Largest transient error in S", transient_error, "", 2)
show("d at 0.9 P*, formula", d_near / um, "um")
show("d at 0.9 P*, simulated", near[half:, 0].mean() / um, "um")
show("Height drift at 1.1 P*, simulated", sink * per_min, "um/min")
show("Height spread at end, 1.1 P*", z_over.std() / um, "um", 2)
show("Dome radius R for comparison", R / um, "um")
show("Dome limiting overlap", dome_lim / um, "um")
show("Dome largest steady load at prescribed C", N * F_dome_lim / 1e3, "kPa")
show("Dome critical cut rate", C_crit_dome * per_min, "um/min")
show("Rough pad yield stress", yield_stress / 1e6, "MPa")
show("Cap p* over yield stress", p_lim / yield_stress, "", 2)
show("Unworn mean pressure over yield", p_fresh / yield_stress, "", 2)
show("Displacement by one neighbour alone, over mean overlap", 100 * neighbour, "%", 2)
show("Slurry viscosity", viscosity * 1e3, "mPa s")
show("Land width between grooves", land * 1e3, "mm")
show("Best-wedge slurry pressure, film d", p_fluid / 1e3, "kPa", 2)
show("P plus suction at dry d, over P* (not a balance)", (P + p_fluid) / P_lim, "", 2)
show("Friction coefficient", friction)
show("Oxide thermal conductivity", k_oxide, "W/(m K)")
show("Contact heating at mean force, sliding cooling ignored", flash, "K", 2)
show("d with modulus lowered by 30 %", d_soft / um, "um")
show("Mean depth worn per contact life", worn / um, "um")
show("Flank angle from pad plane", np.rad2deg(flank), "deg")
show("Top area gained by that wear", 100 * widening, "%", 2)
print("success")
```

Running it gives:

```
Applied pressure P: 20 kPa
Sliding speed V: 1 m/s
Duty fraction f: 0.25
Wear coefficient k: 2e-15 1/Pa
Contact modulus E*: 100 MPa
Flat-top radius a: 10 um
Summit density N: 20 per mm2
Cut rate C: 0.5 um/min
Mean time between cuts: 8 min
Unworn height scale s: 4 um
Wear relaxation time 1/A: 314 s
Limiting overlap delta*: 2.62 um
Exponent q: 0.654
Contact pressure cap p*: 16.7 MPa
Same cap p*: 0.000104 eV/angstrom^3
Largest steady load P* at prescribed C: 104.7 kPa
Load at which d = 0: 63.3 kPa
Critical cut rate C_c: 0.0955 um/min
Steady wafer plane d, formula: 4.61 um
d simulated, exponential start: 4.64 um
d simulated, equal-height start: 4.58 um
Fraction of summits touching, formula: 0.316
Fraction touching, simulated: 0.314
Fraction touching at engagement: 0.125
Fraction touching after 300 s: 0.213
Steady real contact area: 0.199 %
Mean contact pressure, unworn pad: 25.5 MPa
Mean contact pressure, steady: 10.1 MPa
Share of contacts above 0.8 delta*, formula: 0.349
Same share, simulated: 0.353
Largest transient error in S: 0.0053
d at 0.9 P*, formula: -1.96 um
d at 0.9 P*, simulated: -1.96 um
Height drift at 1.1 P*, simulated: -0.05 um/min
Height spread at end, 1.1 P*: 1.3e-12 um
Dome radius R for comparison: 50 um
Dome limiting overlap: 7.71 um
Dome largest steady load at prescribed C: 404 kPa
Dome critical cut rate: 0.184 um/min
Rough pad yield stress: 25 MPa
Cap p* over yield stress: 0.67
Unworn mean pressure over yield: 1
Displacement by one neighbour alone, over mean overlap: 1.6 %
Slurry viscosity: 1 mPa s
Land width between grooves: 2 mm
Best-wedge slurry pressure, film d: 15 kPa
P plus suction at dry d, over P* (not a balance): 0.34
Friction coefficient: 0.4
Oxide thermal conductivity: 1.4 W/(m K)
Contact heating at mean force, sliding cooling ignored: 23 K
d with modulus lowered by 30 %: 3.98 um
Mean depth worn per contact life: 2.42 um
Flank angle from pad plane: 60 deg
Top area gained by that wear: 30 %
success
```
